# Static Kohn anomalies of undoped graphene at Γ and K: verification in Python

```python
# Adiabatic Kohn anomalies of graphene (undoped, T=0), Hartree atomic units.
# Claim: w_LO(q)=w_G+alpha_G|q|, TO has no linear term, w_A1'(K+q)=w_K+alpha_K|q|,
#   alpha = area*<g2>/(2v), <g2>=<D2>/(2 M w), <D2>=(1/4) sum_ij |<i,K+Q|dV/du|j,K>|^2.
# Model: honeycomb, bond d, hopping -(t - eta*stretch), v=3td/2, springs Kr (radial),
# Kt (tangential); there <D2>_G=9 eta^2/4, <D2>_K=9 eta^2/2.
# C = 4x4 force-constant matrix (Ax,Ay,Bx,By), C e = M w^2 e.
import numpy as np
from scipy.special import erfc
from scipy.constants import physical_constants as pc, m_e
from numpy.polynomial.legendre import leggauss

rng = np.random.default_rng(1)
cm = pc['hartree-inverse meter relationship'][0]/100
M = 12*pc['atomic mass constant'][0]/m_e
d, t0, eta0, Kr, Kt = 2.7, 0.10, 0.09, 0.40, 0.05
ang = np.radians([90., 210., 330.])
dh = np.c_[np.cos(ang), np.sin(ang)]; th = np.c_[-np.sin(ang), np.cos(ang)]
dl = d*dh; a = np.sqrt(3)*d
lat = np.array([dl[2]-dl[1], dl[0]-dl[1]]); rec = 2*np.pi*np.linalg.inv(lat).T
area = abs(np.linalg.det(lat))
K1 = (2*rec[0]+rec[1])/3; K2 = (rec[0]+2*rec[1])/3; G0 = np.zeros(2)

def gl(n, lo, hi):
    x, w = leggauss(n); return lo+(hi-lo)*(x+1)/2, w*(hi-lo)/2
def bond(q, vec):
    return np.c_[-vec+0j, vec*np.exp(1j*dl@q)[:, None]]
def vertex(k, q, eta):
    E = np.exp(1j*k@dl.T); Ep = np.exp(1j*(k+q)@dl.T); B = bond(q, dh)
    return eta*E@B, eta*Ep.conj()@B, E.sum(1), Ep.sum(1)
def interband(k, q, eta):
    VAB, VBA, f, fp = vertex(k, q, eta)
    Mx = 0.5*(VAB*np.exp(-1j*np.angle(f))[:, None]-VBA*np.exp(1j*np.angle(fp))[:, None])
    return Mx, abs(f)+abs(fp)
def C_el(k, w, q, t, eta):
    Mx, s = interband(k, q, eta)
    return -4*(Mx.conj().T*(w/(t*s)))@Mx

# perturbative C_el against band energy of a distorted twisted 6x6 supercell
L = 6; kap = (0.3*rec[0]+0.2*rec[1])/L
cells = [(i, j) for i in range(L) for j in range(L)]
def band_energy(u, q, e):
    H = np.zeros((2*L*L, 2*L*L), complex)
    for i, j in cells:
        R = i*lat[0]+j*lat[1]
        for b, (di, dj) in enumerate([(0, 1), (0, 0), (1, 0)]):
            uA = 2*(u*e[:2]*np.exp(1j*q@R)).real
            uB = 2*(u*e[2:]*np.exp(1j*q@(R+dl[b]))).real
            H[i*L+j, L*L+((i+di) % L)*L+(j+dj) % L] += \
                -(t0-eta0*dh[b]@(uB-uA))*np.exp(1j*kap@dl[b])
    return 2*np.linalg.eigvalsh(H+H.conj().T)[:L*L].sum()
kg = np.array(cells)@rec/L+kap
for q in (K1, (rec[0]+2*rec[1])/L):
    e = rng.normal(size=4)+1j*rng.normal(size=4); e /= np.linalg.norm(e); u = 2e-4
    fd = (band_energy(u, q, e)+band_energy(-u, q, e)-2*band_energy(0, q, e))/(2*L*L*u*u)
    pt = (e.conj()@C_el(kg, np.full(L*L, 1/L**2), q, t0, eta0)@e).real
    assert abs(fd/pt-1) < 1e-4

# a change of chi0 enters with two screened vertices
def sym(n):
    X = rng.normal(size=(n, n)); return X+X.T
X = rng.normal(size=(5, 5)); chi0 = -X@X.T/5; X = rng.normal(size=(5, 5)); ker = X@X.T/5
dchi = sym(5); bare = rng.normal(size=5)
scr = lambda c: np.linalg.solve(np.eye(5)-ker@c, bare)
h = 1e-5
fd = (bare@(chi0+h*dchi)@scr(chi0+h*dchi)-bare@(chi0-h*dchi)@scr(chi0-h*dchi))/(2*h)
V = scr(chi0)
assert abs(fd-V@dchi@V) < 1e-6*(1+abs(fd)) and abs(fd-bare@dchi@V) > 1e-3

# Dirac-cone integrals J(q=1,x)-J(0) by polar quadrature with explicit spinors
tq, wt = gl(200, 0, np.pi)
r1, w1 = gl(200, 0, 1); r2, w2 = gl(200, 1, 2); uu, wu = gl(200, 0, 1)
rr = np.r_[r1, r2, 2/uu][:, None]; wr = np.r_[w1, w2, 2*wu/uu**2]
def weight(S, z, zp):
    return 0.5*abs(S[0, 0]+S[0, 1]*z-zp.conj()*(S[1, 0]+S[1, 1]*z))**2
def J(S, x):
    z = np.exp(1j*tq)[None, :]; kp = rr*z+1; s = rr+abs(kp)
    F = rr*weight(S, z, kp/abs(kp))*s/(s*s-x*x)-weight(S, z, z)/2
    return 2*wr@F@wt
sx = np.array([[0, 1], [1, 0]]); sy = np.array([[0, -1j], [1j, 0]]); sz = np.diag([1, -1])
Jv = {}
for x in (0.0, 0.6):
    rt = np.sqrt(1-x*x)
    for nm, S, ref in (('LO', sy, -np.pi**2/4*rt), ('TO', sx, np.pi**2*x*x/(4*rt)),
                       ('K', sz, -np.pi**2/2*rt)):
        Jv[nm, x] = J(S, x); assert abs(Jv[nm, x]-ref) < 1e-5

# full-zone quadrature: uniform grid plus elliptic patches at Gamma, K, K'
cut = lambda r: 0.5*erfc((r-0.22)/0.04)
N = 120; g = (np.arange(N)+0.5)/N
pg = np.array(np.meshgrid(g, g)).reshape(2, -1).T@rec
wg = np.ones(N*N)
for m in range(-2, 4):
    for n in range(-2, 4):
        wg -= cut(np.linalg.norm(pg-m*K1-n*K2, axis=1))
wg /= N*N
nu = (np.arange(96)+0.5)*2*np.pi/96
def nodes(qs, phi):
    if qs == 0:
        r, w = gl(80, 0, 0.45)
        x = np.outer(r, np.cos(nu)); y = np.outer(r, np.sin(nu)); jac = np.outer(r*w, np.ones(96))
    else:
        top = np.arcsinh(0.9/qs)
        ma, wa = gl(60, 0, top-2); mb, wb = gl(60, top-2, top)
        mu = np.r_[ma, mb][:, None]; w = np.r_[wa, wb][:, None]
        x = qs/2*np.cosh(mu)*np.cos(nu); y = qs/2*np.sinh(mu)*np.sin(nu)
        jac = qs*qs/4*(np.cosh(mu)**2-np.cos(nu)**2)*w
    wp = (jac*cut(np.hypot(x, y))).ravel()*(2*np.pi/96)*area/(2*np.pi)**2
    c, s = np.cos(phi), np.sin(phi)
    p = np.c_[(c*x-s*y).ravel(), (s*x+c*y).ravel()]
    return np.vstack([pg, p, p+K1, p+K2]), np.r_[wg, wp, wp, wp]
def modes(Q, qs, phi, t, eta):
    p, w = nodes(qs, phi); assert abs(w.sum()-1) < 1e-9
    dq = qs*np.array([np.cos(phi), np.sin(phi)]); q = Q+dq
    Br, Bt = bond(q, dh), bond(q, th)
    Ce = C_el(p-dq/2, w, q, t, eta)
    ev, U = np.linalg.eigh(Kr*Br.conj().T@Br+Kt*Bt.conj().T@Bt+Ce)
    return np.sqrt(abs(ev)/M), U, Ce
def D2(Q, e, eta):
    VAB, VBA, _, _ = vertex(K1[None, :], Q, eta)
    return (abs(VAB@e)[0]**2+abs(VBA@e)[0]**2)/4
qs = np.array([0.004, 0.008, 0.016])
def slopes(Q, phi, t, eta, w0):
    ws = np.array([modes(Q, x, phi, t, eta)[0] for x in qs])
    return [np.polyfit(qs, (ws[:, b]-w0[b])/qs, 2)[-1] for b in (3, 2)], ws

out = {}
for t, eta, dirs in ((t0, eta0, (0, 17, 30, 180)), (0.13, 0.07, (17,))):
    v = 1.5*t*d
    kk = K1[None, :]+1e-6*np.array([[0.6, 0.8]])
    assert abs(t*abs(vertex(kk, G0, eta)[2][0])/1e-6/v-1) < 1e-5
    wG, UG, CG = modes(G0, 0, 0, t, eta); wK, UK, CK = modes(K1, 0, 0, t, eta)
    assert abs(wG[3]/wG[2]-1) < 1e-7 and wK[3]-wK[2] > 1e-4
    assert np.allclose(abs(bond(K1, dh)@UK[:, 3]), 1, atol=1e-6)   # Kekule stretch on top
    DG, DK = D2(G0, UG[:, 3], eta), D2(K1, UK[:, 3], eta)
    assert abs(DG/(2.25*eta**2)-1) < 1e-6 and abs(DK/(4.5*eta**2)-1) < 1e-6
    assert max(D2(K1, UK[:, b], eta) for b in range(3)) < 1e-10
    gG, gK = DG/(2*M*wG[3]), DK/(2*M*wK[3])
    aG, aK = area*gG/(2*v), area*gK/(2*v)
    for deg in dirs:
        phi = np.radians(deg)
        (sL, sT), wsG = slopes(G0, phi, t, eta, wG); (sK, _), wsK = slopes(K1, phi, t, eta, wK)
        assert abs(sL/aG-1) < 2e-3 and abs(sT/aG) < 2e-3 and abs(sK/aK-1) < 2e-3
        assert abs(sK*wK[3]/(sL*wG[3])-2) < 6e-3
        out[t, deg] = (sL, sT, sK, wsG, wsK)
    out[t] = (v, wG, wK, DG, DK, gG, gK, aG, aK, (UG[:, 3].conj()@CG@UG[:, 3]).real,
              (UK[:, 3].conj()@CK@UK[:, 3]).real)
v, wG, wK, DG, DK, gG, gK, aG, aK, cG, cK = out[t0]
phi = np.radians(17); qh = np.array([np.cos(phi), np.sin(phi)]); qp = np.array([-qh[1], qh[0]])
eL = np.r_[-qh, qh]/np.sqrt(2); eT = np.r_[-qp, qp]/np.sqrt(2)
assert abs(eL@modes(G0, 0.008, phi, t0, eta0)[1][:, 3]) > 0.99   # top branch is LO

# angular weights from lattice Bloch states close to the Dirac points
eK = modes(K1, 0, 0, t0, eta0)[1][:, 3]
k = 1e-4*rng.normal(size=(50, 2)); dq = 1e-4*qh
a1 = np.arctan2(k@qp, k@qh); a2 = np.arctan2((k+dq)@qp, (k+dq)@qh)
for val in (K1, K2):
    Mx = interband(val+k, dq, eta0)[0]
    assert np.allclose(abs(Mx@eL)**2/DG, 1+np.cos(a1+a2), atol=1e-2)
    assert np.allclose(abs(Mx@eT)**2/DG, 1-np.cos(a1+a2), atol=1e-2)
assert np.allclose(abs(interband(K1+k, K1+dq, eta0)[0]@eK)**2/DK, 1+np.cos(a1-a2), atol=1e-2)

P = lambda s, x, un='': print(f"{s} = {x:.6g} {un}")
P("d", d, "bohr"); P("t", t0, "Ha"); P("eta", eta0, "Ha/bohr")
P("Kr", Kr, "Ha/bohr^2"); P("Kt", Kt, "Ha/bohr^2"); P("M (12 u)", M, "m_e")
P("a", a, "bohr"); P("cell area", area, "bohr^2"); P("2pi/a", 2*np.pi/a, "1/bohr")
P("|K|", np.linalg.norm(K1), "1/bohr"); P("v", v, "Ha bohr"); P("beta=2pi v/a", 2*np.pi*v/a, "Ha")
for key in Jv: P(f"[J(q)-J(0)]/q {key[0]}, x={key[1]}", round(Jv[key], 6)+0.0)
P("C_el E2g at Gamma", cG, "Ha/bohr^2"); P("C_el A1' at K", cK, "Ha/bohr^2")
P("w_Gamma", wG[3], f"Ha = {wG[3]*cm:.1f} cm^-1"); P("w_K A1'", wK[3], f"Ha = {wK[3]*cm:.1f} cm^-1")
P("w_K next (E')", wK[2], "Ha")
P("<D2>_Gamma", DG, "Ha^2/bohr^2"); P("<D2>_K", DK, "Ha^2/bohr^2")
P("<g2>_Gamma", gG, "Ha^2"); P("<g2>_K", gK, "Ha^2")
P("alpha_Gamma formula", aG, f"Ha bohr = {aG*2*np.pi/a*cm:.1f} cm^-1 per 2pi/a")
P("alpha_K formula", aK, f"Ha bohr = {aK*2*np.pi/a*cm:.1f} cm^-1 per 2pi/a")
for deg in (0, 17, 30, 180):
    s = out[t0, deg]
    print(f"lattice slopes {deg} deg: LO {s[0]:.5e}, TO {s[1]:.1e}, K {s[2]:.5e} Ha bohr")
s = out[t0, 0]
for i, x in enumerate(qs):
    print(f"q={x} 1/bohr, 0 deg: dw LO {s[3][i,3]-wG[3]:.4e}, TO {s[3][i,2]-wG[2]:.2e}, "
          f"K {s[4][i,3]-wK[3]:.4e} Ha")
P("lattice alpha_K w_K/(alpha_G w_G)", s[2]*wK[3]/(s[0]*wG[3]))
P("w_Gamma/v", wG[3]/v, "1/bohr"); P("w_K/v", wK[3]/v, "1/bohr")
o = out[0.13]; s = out[0.13, 17]
print("second set: t = 0.13 Ha, eta = 0.07 Ha/bohr")
print(f"w_Gamma {o[1][3]:.5e} Ha, w_K {o[2][3]:.5e} Ha, v {o[0]:.4f} Ha bohr")
print(f"alpha_Gamma formula {o[7]:.5e}, lattice {s[0]:.5e} Ha bohr")
print(f"alpha_K formula {o[8]:.5e}, lattice {s[2]:.5e} Ha bohr")
print("tests ok")
```

Output:

```
d = 2.7 bohr
t = 0.1 Ha
eta = 0.09 Ha/bohr
Kr = 0.4 Ha/bohr^2
Kt = 0.05 Ha/bohr^2
M (12 u) = 21874.7 m_e
a = 4.67654 bohr
cell area = 18.94 bohr^2
2pi/a = 1.34356 1/bohr
|K| = 0.895703 1/bohr
v = 0.405 Ha bohr
beta=2pi v/a = 0.54414 Ha
[J(q)-J(0)]/q LO, x=0.0 = -2.4674 
[J(q)-J(0)]/q TO, x=0.0 = 0 
[J(q)-J(0)]/q K, x=0.0 = -4.9348 
[J(q)-J(0)]/q LO, x=0.6 = -1.97392 
[J(q)-J(0)]/q TO, x=0.6 = 1.11033 
[J(q)-J(0)]/q K, x=0.6 = -3.94784 
C_el E2g at Gamma = -0.270878 Ha/bohr^2
C_el A1' at K = -0.471032 Ha/bohr^2
w_Gamma = 0.00702368 Ha = 1541.5 cm^-1
w_K A1' = 0.00577276 Ha = 1267.0 cm^-1
w_K next (E') = 0.00548173 Ha
<D2>_Gamma = 0.018225 Ha^2/bohr^2
<D2>_K = 0.03645 Ha^2/bohr^2
<g2>_Gamma = 5.93105e-05 Ha^2
<g2>_K = 0.000144325 Ha^2
alpha_Gamma formula = 0.00138684 Ha bohr = 408.9 cm^-1 per 2pi/a
alpha_K formula = 0.00337472 Ha bohr = 995.1 cm^-1 per 2pi/a
lattice slopes 0 deg: LO 1.38684e-03, TO -5.6e-11, K 3.37468e-03 Ha bohr
lattice slopes 17 deg: LO 1.38684e-03, TO 3.3e-10, K 3.37483e-03 Ha bohr
lattice slopes 30 deg: LO 1.38684e-03, TO 5.8e-10, K 3.37506e-03 Ha bohr
lattice slopes 180 deg: LO 1.38684e-03, TO -5.6e-11, K 3.37543e-03 Ha bohr
q=0.004 1/bohr, 0 deg: dw LO 5.4887e-06, TO -1.94e-08, K 1.3535e-05 Ha
q=0.008 1/bohr, 0 deg: dw LO 1.0859e-05, TO -7.78e-08, K 2.7137e-05 Ha
q=0.016 1/bohr, 0 deg: dw LO 2.1244e-05, TO -3.13e-07, K 5.4501e-05 Ha
lattice alpha_K w_K/(alpha_G w_G) = 1.99998 
w_Gamma/v = 0.0173424 1/bohr
w_K/v = 0.0142537 1/bohr
second set: t = 0.13 Ha, eta = 0.07 Ha/bohr
w_Gamma 7.48017e-03 Ha, w_K 6.69610e-03 Ha, v 0.5265 Ha bohr
alpha_Gamma formula 6.05964e-04, lattice 6.05965e-04 Ha bohr
alpha_K formula 1.35384e-03, lattice 1.35383e-03 Ha bohr
tests ok
```
